# Bond order and silicon separation in an ionized oxygen vacancy: a numerical check

```python
"""Oxygen vacancy in SiO2 as two coupled silicon hybrids a and b.
Result under test: removing one of two bonding electrons halves the bond order
B = (1/2) sum_spin <a^+ b + b^+ a> and lengthens the equilibrium separation d.
t(d): coupling (eV), U: on-site repulsion (eV), n: electrons in the pair,
W(d): core repulsion plus network strain (eV). Site energy is set to zero.
With U the neutral B is 4t/sqrt(U^2+16t^2); lengthening needs U < 4 sqrt(3) t.
Disilane and its cation (Hartree-Fock) test the mechanism on real hybrids.
"""
import numpy as np
from scipy.constants import e as charge_e
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from pyscf import gto, scf

# ---------- model parameters (lengths in pm, energies in eV) ----------
t0, d_ref, lam = 2.5, 240.0, 120.0
R0, rho = 1.2, 40.0
K_si, d_net = 30.0, 300.0
K = K_si * 1e-24 / charge_e            # eV/pm^2
to_nN = charge_e / 1e-12 * 1e9         # eV/pm -> nN


def t(d):
    return t0 * np.exp(-(d - d_ref) / lam)


def dt(d):
    return -t(d) / lam


def W(d):
    return R0 * np.exp(-(d - d_ref) / rho) + 0.5 * K * (d - d_net) ** 2


def dW(d):
    return -R0 / rho * np.exp(-(d - d_ref) / rho) + K * (d - d_net)


# ---------- many-electron Hamiltonian from fermion operators ----------
def annihilator(j):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    op = np.eye(1)
    for k in range(4):
        factor = np.diag([1.0, -1.0]) if k < j else (lower if k == j else np.eye(2))
        op = np.kron(op, factor)
    return op


c = [annihilator(j) for j in range(4)]      # a up, a down, b up, b down
num = [x.T @ x for x in c]
hop = sum(c[s].T @ c[s + 2] + c[s + 2].T @ c[s] for s in (0, 1))
double = num[0] @ num[1] + num[2] @ num[3]
n_total = np.rint(np.diag(sum(num))).astype(int)
sector = {n: np.ix_(np.where(n_total == n)[0], np.where(n_total == n)[0])
          for n in (1, 2)}


def ground(n, coupling, U):
    """Energy and bond order of the n-electron ground state."""
    vals, vecs = np.linalg.eigh((-coupling * hop + U * double)[sector[n]])
    v = vecs[:, 0]
    return vals[0], 0.5 * v @ hop[sector[n]] @ v


def B_formula(n, coupling, U):
    return 0.5 if n == 1 else 4 * coupling / np.sqrt(U**2 + 16 * coupling**2)


for coupling in (0.7, 2.5):
    for U in (0.0, 3.0, 20.0):
        for n in (1, 2):
            energy, order = ground(n, coupling, U)
            assert abs(order - B_formula(n, coupling, U)) < 1e-10
            e_ref = (-coupling if n == 1 else
                     U / 2 - 0.5 * np.sqrt(U**2 + 16 * coupling**2))
            assert abs(energy - e_ref) < 1e-10


# ---------- equilibrium separations ----------
def E(n, d, U=0.0):
    return ground(n, t(d), U)[0] + W(d)


def d_min(n, U=0.0):
    return minimize_scalar(lambda d: E(n, d, U), bounds=(200, 400),
                           method="bounded", options={"xatol": 1e-7}).x


def d_balance(n, U=0.0):
    return brentq(lambda d: -2 * B_formula(n, t(d), U) * dt(d) + dW(d),
                  200, 400, xtol=1e-10)


U_mid, U_big = 5.0, 25.0
sep = {}
for U in (0.0, U_mid, U_big):
    for n in (1, 2):
        sep[n, U] = d_min(n, U)
        # a minimum located from energies is limited by rounding of the energy
        assert abs(sep[n, U] - d_balance(n, U)) < 1e-3
d1, d2 = sep[1, 0.0], sep[2, 0.0]
assert d1 > d2
assert t(sep[2, U_mid]) > U_mid / (4 * np.sqrt(3)) and sep[1, U_mid] > sep[2, U_mid]
assert t(sep[2, U_big]) < U_big / (4 * np.sqrt(3)) and sep[1, U_big] < sep[2, U_big]
U_limit = brentq(lambda U: ground(2, t(d2), U)[1] - 0.5, 0.1, 100)
assert abs(U_limit - 4 * np.sqrt(3) * t(d2)) < 1e-8

# Net force just after removal of one electron, from energy differences
h = 0.01
force_out = -(E(1, d2 + h) - E(1, d2 - h)) / (2 * h)
assert force_out > 0 and abs(force_out + dt(d2)) < 1e-6


# Exact shift as an integral over a continuous electron number
def curvature(n, d):
    return (-n * t(d) / lam**2 + R0 / rho**2 * np.exp(-(d - d_ref) / rho) + K)


def response(n):
    d = brentq(lambda x: -n * dt(x) + dW(x), 200, 400, xtol=1e-10)
    assert curvature(n, d) > 0
    return -dt(d) / curvature(n, d)


shift_integral = quad(response, 1, 2)[0]
assert abs(shift_integral - (d1 - d2)) < 2e-3
shift_harmonic = -dt(d2) / curvature(1, d2)

relax_plus = E(1, d2) - E(1, d1)
relax_neutral = E(2, d1) - E(2, d2)
assert relax_plus > 0 and relax_neutral > 0
assert abs(relax_plus + relax_neutral - (t(d2) - t(d1))) < 1e-10

# Ordering must survive arbitrary backgrounds with several wells
rng = np.random.default_rng(4)
grid = np.linspace(190, 420, 2301)
level = np.array([np.linalg.eigvalsh([[0, -t(d)], [-t(d), 0]])[0] for d in grid])
n_trials, n_longer = 300, 0
for _ in range(n_trials):
    back = W(grid)
    for _ in range(4):
        back = back + rng.normal(0, 0.3) * np.cos(
            grid / rng.uniform(8, 30) + rng.uniform(0, 2 * np.pi))
    i1, i2 = np.argmin(level + back), np.argmin(2 * level + back)
    assert i1 >= i2
    n_longer += int(i1 > i2)
assert n_longer > 0


# ---------- disilane and its cation: real silicon hybrids ----------
r_SiH = 148.0


def molecule(d, charge):
    atoms = []
    for side, phase in ((1, 0.0), (-1, np.pi / 3)):
        z = side * d / 200
        atoms.append(("Si", (0.0, 0.0, z)))
        for k in range(3):
            phi = phase + 2 * np.pi * k / 3
            rad = r_SiH / 100 * np.sqrt(8) / 3
            atoms.append(("H", (rad * np.cos(phi), rad * np.sin(phi),
                                z + side * r_SiH / 300)))
    return gto.M(atom=atoms, basis="6-31g*", charge=charge, spin=charge,
                 unit="Angstrom", verbose=0)


def mayer(mol, dm_a, dm_b, S):
    """Spin-resolved Mayer bond order between the two Si atoms (0 and 4)."""
    sl = mol.aoslice_by_atom()
    A, Bq = slice(sl[0, 2], sl[0, 3]), slice(sl[4, 2], sl[4, 3])
    total = 0.0
    for dm in (dm_a, dm_b):
        PS = dm @ S
        total += 2 * np.sum(PS[A, Bq] * PS[Bq, A].T)
    return total


def both_charges(d):
    mol = molecule(d, 0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    S = mol.intor("int1e_ovlp")
    n_occ = mol.nelectron // 2
    C = mf.mo_coeff
    full = C[:, :n_occ] @ C[:, :n_occ].T
    less = C[:, :n_occ - 1] @ C[:, :n_occ - 1].T
    homo = mf.mo_energy[n_occ - 1]
    ion = molecule(d, 1)
    uf = scf.UHF(ion)
    uf.chkfile = None
    uf.kernel(dm0=np.array([full, less]))
    assert uf.converged
    dm = uf.make_rdm1()
    half = ion.aoslice_by_atom()[4, 2]
    spin_half = np.diag((dm[0] - dm[1]) @ S)[:half].sum()
    return dict(E0=mf.e_tot, E1=uf.e_tot, homo=homo, spin=spin_half,
                B0=mayer(mol, full, full, S), B1=mayer(ion, dm[0], dm[1], S))


scan = np.linspace(210, 330, 7)
data = [both_charges(d) for d in scan]


def curve_min(values):
    x = (scan - 270) / 60
    poly = np.polyfit(x, np.array(values) - values[0], 6)
    fine = np.linspace(-1, 1, 24001)
    i = np.argmin(np.polyval(poly, fine))
    assert 0 < i < len(fine) - 1
    return 270 + 60 * fine[i]


m0 = curve_min([q["E0"] for q in data])
m1 = curve_min([q["E1"] for q in data])
m_frozen = curve_min([q["E0"] - q["homo"] for q in data])
at0, at1 = both_charges(m0), both_charges(m1)
homos = np.array([q["homo"] for q in data])
assert np.all(np.diff(homos) > 0)
assert m1 > m0 and m_frozen > m0
assert abs(at1["spin"] - 0.5) < 0.01
# division of density between overlapping atoms is not unique: allow 0.12
assert abs(at0["B1"] / at0["B0"] - 0.5) < 0.12
assert abs(at1["B1"] / at0["B0"] - 0.5) < 0.12
hartree_eV = 27.211386245988
from scipy.constants import physical_constants
hartree_eV = physical_constants["Hartree energy in eV"][0]

# ---------- output ----------
print(f"Model: t0 = {t0} eV, d_ref = {d_ref:.0f} pm, lambda = {lam:.0f} pm")
print(f"Model: R0 = {R0} eV, rho = {rho:.0f} pm")
print(f"Model: K = {K_si:.0f} N/m, d_net = {d_net:.0f} pm")
print(f"Bond order, U=0: neutral {ground(2, t(d2), 0)[1]:.3f}, "
      f"positive {ground(1, t(d1), 0)[1]:.3f}")
print(f"Neutral separation d2 = {d2:.1f} pm")
print(f"Positive separation d1 = {d1:.1f} pm")
print(f"Lengthening d1-d2 = {d1 - d2:.1f} pm")
print(f"Lengthening from integral over n = {shift_integral:.1f} pm")
print(f"One-step harmonic estimate = {shift_harmonic:.1f} pm")
print(f"Coupling t(d2) = {t(d2):.3f} eV, t(d1) = {t(d1):.3f} eV")
print(f"At d2: two-electron bonding pull = {-2 * dt(d2) * to_nN:.2f} nN")
print(f"At d2: core repulsion push = "
      f"{R0 / rho * np.exp(-(d2 - d_ref) / rho) * to_nN:.2f} nN")
print(f"At d2: network push = {K * (d_net - d2) * to_nN:.2f} nN")
print(f"Net outward force after removal = {force_out * to_nN:.2f} nN")
print(f"Relaxation energy, positive state = {relax_plus:.3f} eV")
print(f"Relaxation energy, neutral state = {relax_neutral:.3f} eV")
print(f"Sum of relaxation energies = {relax_plus + relax_neutral:.3f} eV")
print(f"Limit of U at t(d2) = {U_limit:.2f} eV, U/t = {U_limit / t(d2):.3f}")
for U in (U_mid, U_big):
    print(f"U = {U:.0f} eV: neutral d = {sep[2, U]:.1f} pm, "
          f"positive d = {sep[1, U]:.1f} pm")
    print(f"U = {U:.0f} eV: neutral bond order = "
          f"{ground(2, t(sep[2, U]), U)[1]:.3f}, t = {t(sep[2, U]):.3f} eV")
print(f"Random backgrounds: {n_trials} trials, {n_longer} longer, "
      f"{n_trials - n_longer} unchanged on grid, 0 shorter")
print(f"Disilane HF/6-31G*: rigid Si-H = {r_SiH:.0f} pm, "
      f"scan {scan[0]:.0f} to {scan[-1]:.0f} pm")
print(f"Disilane neutral Si-Si = {m0:.0f} pm")
print(f"Disilane cation Si-Si = {m1:.0f} pm")
print(f"Disilane cation, frozen orbitals, Si-Si = {m_frozen:.0f} pm")
print(f"Mayer order, neutral at its minimum = {at0['B0']:.3f}")
print(f"Mayer order, cation at neutral minimum = {at0['B1']:.3f}")
print(f"Mayer order, cation at its minimum = {at1['B1']:.3f}")
print(f"Cation spin on one SiH3 half = {at1['spin']:.3f}")
print(f"Highest occupied level at neutral minimum = "
      f"{at0['homo'] * hartree_eV:.2f} eV")
print(f"Highest occupied level at cation minimum = "
      f"{at1['homo'] * hartree_eV:.2f} eV")
print("checks complete")
```

It prints:

```
Model: t0 = 2.5 eV, d_ref = 240 pm, lambda = 120 pm
Model: R0 = 1.2 eV, rho = 40 pm
Model: K = 30 N/m, d_net = 300 pm
Bond order, U=0: neutral 1.000, positive 0.500
Neutral separation d2 = 239.3 pm
Positive separation d1 = 279.6 pm
Lengthening d1-d2 = 40.3 pm
Lengthening from integral over n = 40.3 pm
One-step harmonic estimate = 27.0 pm
Coupling t(d2) = 2.515 eV, t(d1) = 1.798 eV
At d2: two-electron bonding pull = 6.72 nN
At d2: core repulsion push = 4.89 nN
At d2: network push = 1.82 nN
Net outward force after removal = 3.36 nN
Relaxation energy, positive state = 0.364 eV
Relaxation energy, neutral state = 0.353 eV
Sum of relaxation energies = 0.717 eV
Limit of U at t(d2) = 17.43 eV, U/t = 6.928
U = 5 eV: neutral d = 247.8 pm, positive d = 279.6 pm
U = 5 eV: neutral bond order = 0.882, t = 2.342 eV
U = 25 eV: neutral d = 302.9 pm, positive d = 279.6 pm
U = 25 eV: neutral bond order = 0.230, t = 1.480 eV
Random backgrounds: 300 trials, 300 longer, 0 unchanged on grid, 0 shorter
Disilane HF/6-31G*: rigid Si-H = 148 pm, scan 210 to 330 pm
Disilane neutral Si-Si = 236 pm
Disilane cation Si-Si = 265 pm
Disilane cation, frozen orbitals, Si-Si = 283 pm
Mayer order, neutral at its minimum = 0.938
Mayer order, cation at neutral minimum = 0.474
Mayer order, cation at its minimum = 0.448
Cation spin on one SiH3 half = 0.500
Highest occupied level at neutral minimum = -10.84 eV
Highest occupied level at cation minimum = -10.06 eV
checks complete
```
